PUMP-DOWN OF A WATER LAYER WITHOUT QUASI-EQUILIBRIUM: SOLUTION KEY

QUESTION (20 marks)

Aluminium chamber walls with a native oxide carry adsorbed water. Model the wall as a Temkin layer with n_s sites per unit area, of which a fraction θ is filled. The layer is in equilibrium with water vapour at the pressure P when

θ = (kT/ΔE) ln(bP), 0 < θ < 1. (1)

Here k is Boltzmann's constant, T the common temperature of wall and gas, ΔE the fall in adsorption energy from θ = 0 to θ = 1, and b a constant at fixed T. At t = 0 the layer has coverage θ₀ and equilibrium pressure P₀, and a pump of constant speed S is connected.

(a) Derive the 1/t law for a layer in quasi-equilibrium with the gas, and show where that assumption enters.
(b) Drop the assumption for a constant sticking probability s.
(c) Find the first correction to the pressure for s = s₀(1 − θ).
(d) Evaluate it for a model chamber.

Premises: The gas is ideal and uniform, with a Maxwellian velocity distribution. The wall is smooth, with area A. The number of molecules in the gas is neglected beside the number on the wall. There are no leaks and no return flow from the pump. The desorption rate depends on θ and T alone.

SOLUTION

(a) Quasi-equilibrium [4 marks]

Every molecule pumped away comes from the wall:

A n_s dθ/dt = −Sp/(kT). (2)

The assumption enters when the actual gas pressure p replaces P in (1). Then dθ/dt = (kT/ΔE)(1/p) dp/dt, and (2) integrates to

1/p = 1/P₀ + Kt, K = SΔE/[A n_s (kT)²]. (3)

For Kt ≫ 1/P₀ the pressure falls as 1/t. The net outgassing rate per unit area, Sp/(A kT), becomes n_s kT/(ΔE t), which does not contain S/A.

(b) Constant sticking probability [6 marks]

Let P now denote the pressure with which the layer would be in equilibrium at its present coverage, so that (1) defines P(θ). The actual pressure p is lower, because a net flow must leave the wall.

The flux of molecules onto unit area is pc/(kT), with c = √[kT/(2πm)] and m the molecular mass. A fraction s of it sticks. At p = P adsorption and desorption balance, so the desorption rate per unit area is sPc/(kT). Since this rate depends on θ and T alone, it keeps that value when p differs from P. The net flow from the wall equals the pumped flow:

A s c (P − p)/(kT) = Sp/(kT).

Hence

p = P/(1 + ε/s), ε = S/(Ac). (4)

For constant s the ratio κ = ε/s is constant, so d ln P = d ln p. Equation (2) therefore gives the same K as before, with a changed starting value:

1/p = (1 + κ)/P₀ + Kt. (5)

To first order in κ, the pressure differs from (3) by the fraction −κ/(1 + KP₀t). For Kt ≫ (1 + κ)/P₀ the outgassing rate is again n_s kT/(ΔE t).

This holds for any κ. With constant s, the 1/t law therefore does not need quasi-equilibrium between gas and wall. It follows from a desorption rate proportional to exp(ΔEθ/kT).

(c) Sticking that depends on coverage [7 marks]

Put λ = ΔE/(kT) and x = ln(P₀/P) = λ(θ₀ − θ). The sticking probability becomes

s(x) = s₀(1 − θ₀ + x/λ).

With (4), equation (2) reads

KP₀ dt = [1 + ε/s(x)] eˣ dx.

Integration from x = 0 gives

KP₀t = eˣ − 1 + ε ∫₀ˣ eʸ/s(y) dy. (6)

Let p_q be the pressure that (3) predicts at this same time. Then

P₀/p_q = 1 + KP₀t = eˣ + ε ∫₀ˣ eʸ/s(y) dy,
P₀/p = eˣ [1 + ε/s(x)].

Divide the first line by the second and integrate by parts, using ds/dy = s₀/λ. The relative error D = p/p_q − 1 is

D = D₁/[1 + ε/s(x)],

D₁ = ε e⁻ˣ { −1/s(0) + (s₀/λ) ∫₀ˣ eʸ/s(y)² dy }. (7)

D₁ is the first correction in ε. Its two terms have opposite signs:

– The negative term comes from the pressure drop needed to draw molecules off the wall at the start. It fades as e⁻ˣ.
– The positive term comes from the rise of s as the layer empties. It is absent when s is constant.

At a fixed coverage, D₁ is proportional to S/(A s₀). The outgassing rate at a given time is (1 + D) times its quasi-equilibrium value, so its independence of S/A is lost in first order.

(d) Size of the correction [3 marks]

Given: T = 300 K, m = 18.015 amu, A = 1 m², S = 0.1 m³/s and P₀ = 10⁻³ Pa.

Assumed for the model wall: n_s = 10¹⁹ m⁻², ΔE = 0.5 eV, s₀ = 0.05 and θ₀ = 0.8.

These values give c = 148 m/s, ε = 6.74 × 10⁻⁴ and λ = 19.3.

At the start, s = 0.0100 and κ = ε/s = 0.0674. The first correction lowers the pressure by 6.74 %. The full expression, κ/(1 + κ), lowers it by 6.31 %.

Now take the moment when the coverage has fallen to θ = 0.5:

Time from (6): 2.02 h
Equilibrium pressure P of the layer: 3.02 × 10⁻⁶ Pa
Actual pressure p from (4): 2.94 × 10⁻⁶ Pa
First correction D₁ from (7): 0.342 %
Full relative error D: 0.333 %

The correction has changed sign: law (3) now predicts too low a pressure. Its magnitude is less than a tenth of the initial value. For this model chamber, dropping quasi-equilibrium therefore changes the pressure at the start more than at the later moment, where the 1/t law holds to better than one per cent.